# How does ionisation thin out nitrogen above a chromium target, and how fast does the gas come back?

**Question.** I am modelling a high-power impulse discharge in nitrogen over a Cr target. My model treats the dense plasma next to the target as one region of volume $V$, which exchanges gas with the chamber through an area $A$. Electrons of density $n_e$ ionise N₂ with rate coefficient $k$, and a net fraction $q$ of a molecule is lost per ionisation. I want the steady nitrogen density $n$ relative to the density $n_0$ outside, and the refill time once the plasma is off. Where does the factor four come from, which speed belongs in the formula, and does $q$ affect the refill?

## Answer

With $v$ the **mean thermal speed** of the molecules,

$$
\frac{n}{n_0}=\frac{1}{1+\dfrac{4\,q\,k\,n_e V}{vA}},\qquad \tau_0=\frac{4}{v}\,\frac{V}{A}.
$$

The factor four comes from the one-way flux of a Maxwellian gas. The refill time $\tau_0$ is the time in which the missing density falls by a factor $e$ without plasma, and it does not contain $q$. The derivation follows.

### Premises

1. **Region.** The volume $V$ is fixed. Neutral N₂ inside it has a uniform density $n(t)$.
2. **Gas exchange.** The gas just outside the open boundary is at rest, with constant density $n_0$ and temperature $T$. Neutrals inside have a Maxwellian velocity distribution at the same $T$. Molecules cross the open area $A$ freely in both directions.
3. **Target face.** Neutral N₂ has no net uptake or release at the target. The target face is therefore not part of $A$.
4. **Electrons.** Their density $n_e$ is uniform in the region and constant while the plasma is on. It is zero when the plasma is off.
5. **Ionisation.** The process is $\mathrm{N_2}+e^-\to\mathrm{N_2^+}+2e^-$. Its rate coefficient is $k=\langle\sigma w\rangle$, where $\sigma$ is the ionisation cross-section, $w$ the relative speed, and the average runs over the velocity distributions. I take $k$ as constant.
6. **Fate of the ions.** A fraction $\beta$ of the N₂⁺ ions reaches the target. The rest leaves through the open boundary. Each ion arriving at the target gives back, on average, $\rho$ neutral N₂ molecules to the region, with $0\le\rho\le1$. These molecules join the Maxwellian gas there.
7. **Prompt return.** For the time-dependent part, the return follows ionisation without delay. The steady state does not need this premise, as shown below.
8. **No further channels.** No other process adds or removes N₂ in the region.

### Step 1: the one-way flux and the factor four

Let $u$ be the velocity component along the outward normal of a surface element. In a Maxwellian gas of molecules of mass $m$, its distribution is

$$
f(u)=\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mu^2/(2k_BT)} .
$$

Molecules with $u>0$ cross outwards, each velocity class contributing $n\,u f(u)\,du$ per unit area and time. Since $\int_0^\infty u\,e^{-mu^2/(2k_BT)}du=k_BT/m$, the flux is

$$
\Gamma=n\int_0^\infty u f(u)\,du=n\sqrt{\frac{k_BT}{2\pi m}} .
$$

Now compare this with the mean speed. The speed $c$ has the distribution $4\pi c^2\,(m/2\pi k_BT)^{3/2}e^{-mc^2/(2k_BT)}$, and $\int_0^\infty c^3e^{-mc^2/(2k_BT)}dc=2(k_BT/m)^2$. Hence

$$
v=8\pi\left(\frac{m}{2\pi k_BT}\right)^{3/2}\left(\frac{k_BT}{m}\right)^2=\sqrt{\frac{8k_BT}{\pi m}} .
$$

Dividing the two results gives

$$
\Gamma=\frac{nv}{4}.
$$

The distribution is isotropic, so this flux holds for every orientation of the surface element. The region therefore loses $nvA/4$ molecules per unit time through its open boundary. By the same argument applied to the gas outside, it gains $n_0vA/4$. The net inflow is

$$
\frac{vA}{4}(n_0-n).
$$

### Step 2: the net loss per ionisation

The definition of $k$ gives $k n_e n$ ionisations per unit volume and time, or $k n_e nV$ in the whole region.

Each ionisation removes one neutral molecule. On average it also leads to $\beta\rho$ returned molecules: the ion reaches the target with probability $\beta$, and an arriving ion gives back $\rho$ molecules. The net loss per ionisation is

$$
q=1-\beta\rho .
$$

A returned molecule may be ionised again. That later event is already counted in $k n_e nV$, because this rate contains all neutrals present, so no further correction to $q$ is needed.

### Step 3: the particle balance

The number of neutral molecules in the region is $nV$. Its rate of change is the net inflow minus the net ionisation loss:

$$
V\frac{dn}{dt}=\frac{vA}{4}(n_0-n)-q\,k\,n_e nV .
$$

Divide by $V$ and define

$$
\tau_0=\frac{4}{v}\,\frac{V}{A},\qquad \nu=q\,k\,n_e .
$$

Then

$$
\frac{dn}{dt}=\frac{n_0-n}{\tau_0}-\nu n .
$$

Here $1/\tau_0$ is the rate at which one neutral molecule leaves by thermal motion, and $\nu$ is its net loss rate by ionisation.

### Step 4: the steady state

Setting $dn/dt=0$ gives $n_0-n=\nu\tau_0\,n$. With the dimensionless depletion parameter

$$
X=\nu\tau_0=\frac{4\,q\,k\,n_eV}{vA},
$$

the steady density $n_s$ satisfies

$$
\boxed{\frac{n_s}{n_0}=\frac{1}{1+X}}
$$

The parameter $X$ has a direct meaning. It is the ratio of the two losses from the region:

$$
\frac{\text{net ionisation loss}}{\text{thermal outflow}}=\frac{q\,k\,n_e nV}{nvA/4}=X .
$$

"Ionisation dominates loss" thus means $X>1$, which is equivalent to $n_s<n_0/2$. The electron density at which the two losses are equal follows from $X=1$:

$$
n_{e,1/2}=\frac{vA}{4\,q\,k\,V}.
$$

### Step 5: why a delay of the ions does not change the steady state

Drop premise 7. Let $n_i$ be the density of N₂⁺ made from the gas, and let the ions leave the region at the rate $n_i/\tau_i$ per unit volume. A share $1-q=\beta\rho$ of this departing flow comes back as neutral molecules. The two balances are

$$
\frac{dn}{dt}=\frac{n_0-n}{\tau_0}-k n_e n+(1-q)\frac{n_i}{\tau_i},
$$

$$
\frac{dn_i}{dt}=k n_e n-\frac{n_i}{\tau_i}.
$$

In the steady state the second line gives $n_i/\tau_i=k n_e n$. Inserting this in the first gives

$$
0=\frac{n_0-n}{\tau_0}-q\,k\,n_e n,
$$

which is the steady balance of Step 4. The ion residence time $\tau_i$ has cancelled.

### Step 6: depletion during the pulse and refill after it

With prompt return, collect the terms in $n$ in the equation of Step 3:

$$
\frac{dn}{dt}=\frac{n_0}{\tau_0}-\left(\frac1{\tau_0}+\nu\right)n=-\frac{n-n_s}{\tau},\qquad \tau=\frac{\tau_0}{1+X}.
$$

The second form is correct because $n_s/\tau=n_0/\tau_0$. The difference $n-n_s$ therefore decays exponentially. If the plasma starts at $t=0$ in undisturbed gas, so that $n(0)=n_0$, then

$$
n(t)=n_s+(n_0-n_s)\,e^{-t/\tau}.
$$

Depletion proceeds with the time constant $\tau$, which is shorter than $\tau_0$ for $X>0$.

When the plasma is switched off at $t=t_p$, $n_e=0$ and hence $\nu=0$. The missing density $n_0-n$ then obeys

$$
\frac{d(n_0-n)}{dt}=-\frac{n_0-n}{\tau_0},
$$

with the solution

$$
n(t)=n_0-\big[n_0-n(t_p)\big]e^{-(t-t_p)/\tau_0}.
$$

This identifies $\tau_0$ as the refill time constant. The fraction $q$ influences how much gas is missing at switch-off, while the time constant of the return depends on $V$, $A$ and $v$.

To reach a chosen fraction $f$ of $n_0$, with $n(t_p)/n_0<f<1$, set $n=fn_0$ and solve for the time after switch-off:

$$
t_f=\tau_0\ln\frac{1-n(t_p)/n_0}{1-f}.
$$

### Step 7: the same density from a residence-time count

The steady density can also be found by following molecules instead of balancing fluxes. A neutral molecule leaves thermally at the rate $1/\tau_0$ and is lost through ionisation at the net rate $\nu$. Treat an ionisation followed by prompt return as an uninterrupted stay. The probability of still being present after a time $t$ is then $e^{-(1/\tau_0+\nu)t}$, and the mean stay is

$$
\int_0^\infty e^{-(1/\tau_0+\nu)t}\,dt=\frac{\tau_0}{1+X}.
$$

Molecules enter at the rate $n_0vA/4=n_0V/\tau_0$. In the steady state, the number present equals the entry rate times the mean stay:

$$
n_sV=\frac{n_0V}{\tau_0}\,\frac{\tau_0}{1+X}=\frac{n_0V}{1+X}.
$$

This is the boxed result again. The count also shows that a share $\nu\tau_0/(1+X)=X/(1+X)$ of the entering molecules is finally lost through ionisation. The remaining share $1/(1+X)$ leaves as neutral gas.

### Numerical illustration: N₂ above a Cr target

Take a cylindrical model region of radius $R$ and height $L$ standing on the target. Its base is the target face, so the exchange area consists of the top and the side:

$$
V=\pi R^2L,\qquad A=\pi R^2+2\pi RL,\qquad \frac VA=\frac{RL}{R+2L}.
$$

The operating conditions are given. The region's dimensions and the plasma parameters are assumed, so the results belong to this model discharge.

| Quantity | Value | Status |
|---|---|---|
| Gas temperature $T$ | 300 K | given |
| Nitrogen pressure outside $p$ | 1 Pa | given |
| Mass of N₂ | 28 amu | given |
| Pulse length $t_p$ | 100 µs | given |
| Radius $R$ | 4 cm | assumed |
| Height $L$ | 2 cm | assumed |
| Electron density $n_e$ | 2 × 10¹⁹ m⁻³ | assumed |
| Ionisation rate coefficient $k$ | 2 × 10⁻¹⁵ m³/s | assumed |
| Ion fraction to the target $\beta$ | 0.8 | assumed |
| Molecules returned per arriving ion $\rho$ | 0.5 | assumed |

**Gas exchange.** The mean speed is $v=$ 476 m/s, and $V/A=$ 1 cm. The refill time constant is therefore $\tau_0=$ 84.0 µs.

**Ionisation loss.** The return probabilities give $q=1-\beta\rho=$ 0.60. The net loss rate per molecule is $\nu=qkn_e=$ 24000 s⁻¹, and so $X=\nu\tau_0=$ 2.02. This exceeds 1, so ionisation dominates the loss. The two losses would be equal at $n_{e,1/2}=$ 9.92 × 10¹⁸ m⁻³.

**Steady density.** The result is

$n_s/n_0=1/(1+X)=$ **0.332**.

By the ideal-gas law, $n_0=p/(k_BT)=$ 2.41 × 10²⁰ m⁻³, which makes $n_s=$ 8.01 × 10¹⁹ m⁻³. Inserting this density in either side of the steady balance gives the same flow: 1.93 × 10²⁰ molecules per second enter on balance and are lost through ionisation.

**Pulse and refill.** The depletion time constant is $\tau=$ 27.8 µs. At the end of the pulse the density ratio is $n(t_p)/n_0=$ 0.350. After switch-off, the gas needs $t_f=$ 157 µs to return to 90 % of $n_0$.